Dear colleague,

This letter works out the phonon-limited electron mobility for the X valleys of n-type AlAs, with acoustic scattering inside each valley and phonon scattering between equivalent valleys.

## Problem

A model of n-AlAs has its conduction electrons in three equivalent ellipsoidal valleys, centred on the three X points of the zone. The electrons are nondegenerate, the phonons are in thermal equilibrium, and the field is weak. Two processes scatter the electrons:

- longitudinal acoustic phonons within a valley, treated as elastic and in equipartition, with one isotropic deformation potential $\Xi$;
- two intervalley phonons, $i=1,2$, of energy $k\theta_i$, each of which connects a valley with the $Z=$ 2 others through a constant coupling $D_i$.

Polar, impurity and alloy scattering are left out of the model.

The elastic constants are compiled values for zinc blende AlAs (Krieger 1995, temperature not stated). The model uses them at every temperature. The other material parameters are assumed.

| Quantity | Value | Origin |
|---|---|---|
| $C_{11}$ | 119.9 GPa | Krieger 1995 |
| $C_{12}$ | 57.5 GPa | Krieger 1995 |
| $C_{44}$ | 56.6 GPa | Krieger 1995 |
| density $\rho$ | 3.7 g/cm³ | assumed |
| longitudinal mass $m_l/m_e$ | 1.0 | assumed |
| transverse mass $m_t/m_e$ | 0.2 | assumed |
| $\Xi$ | 7 eV | assumed |
| $\theta_1$ | 300 K | assumed |
| $\theta_2$ | 550 K | assumed |
| $D_1$ | 3 × 10⁸ eV/cm | assumed |
| $D_2$ | 8 × 10⁸ eV/cm | assumed |

Find

1. the mobility at 300 K, and its ratio to the value for acoustic scattering alone;
2. the local exponent $p=d\ln\mu/d\ln T$ at several temperatures, and the behaviour of $\mu$ at both ends of the temperature scale.

## Solution

### 1. Why a relaxation time exists

Let $e>0$ be the elementary charge, $\mathbf F$ the field and $f_0\propto e^{-E/kT}$ the equilibrium distribution, with $E$ measured from the valley minimum. To first order in the field, $f=f_0+f_1$, where $f_1$ is odd in the wave vector measured from the valley centre.

Both matrix elements are independent of the direction of the initial and final wave vectors. Scattering into a given state therefore sums $f_1$ over whole energy shells, and this sum vanishes because $f_1$ is odd. Only scattering out of the state remains, even when the phonon changes the energy. With total scattering rate $1/\tau(E)$, the Boltzmann equation gives

$$f_1=e\,\tau(E)\,\mathbf F\cdot\mathbf v\,\frac{\partial f_0}{\partial E}.$$

On an energy shell the mean of $v_j^2$ along a principal axis is $2E/(3m_j)$. Averaging over the three equally populated valleys and setting $x=E/kT$ gives

$$\mu=\frac{e}{m_c}\,\frac{\int_0^\infty \tau\,x^{3/2}e^{-x}\,dx}{\Gamma(5/2)},\qquad \frac1{m_c}=\frac13\left(\frac1{m_l}+\frac2{m_t}\right).$$

### 2. The two scattering rates

The density of states per valley, spin and volume is

$$g(E)=\frac{(2m_d)^{3/2}\sqrt E}{4\pi^2\hbar^3},\qquad m_d=(m_l m_t^2)^{1/3}.$$

Phonon scattering conserves spin in this model, so $g$ counts one spin direction.

For an acoustic phonon of frequency $\omega_q=sq$ in a crystal of volume $V$, the squared matrix element is

$$|M|^2=\frac{\Xi^2\hbar q^2}{2\rho V\omega_q}\times\{N_q\ \text{or}\ N_q+1\},$$

for absorption or emission. Equipartition replaces both factors by $kT/\hbar\omega_q$. The factor $q^2$ then cancels, and the two processes add to

$$\frac1{\tau_{ac}}=\frac{2\pi}{\hbar}\,\frac{\Xi^2kT}{\rho s^2}\,g(E).$$

For intervalley phonon $i$, with $\omega_i=k\theta_i/\hbar$ and $N_i=1/(e^{\theta_i/T}-1)$, the squared matrix element is $\hbar D_i^2/(2\rho V\omega_i)$ times the same occupation factors. Summing over the $Z$ final valleys gives

$$\frac1{\tau_i}=\frac{\pi ZD_i^2}{\rho\omega_i}\left[N_i\,g(E+k\theta_i)+(N_i+1)\,g(E-k\theta_i)\right],$$

where $g=0$ at negative argument: an electron can emit the phonon only if $E>k\theta_i$.

At fixed $s$, division by the acoustic rate removes the density and the density-of-states mass. With $x_i=\theta_i/T$, the sum of the intervalley rates relative to the acoustic rate is

$$S(x)=\sum_i C_i x_i\left[N_i\sqrt{1+\frac{x_i}{x}}+(N_i+1)\,\mathrm{Re}\sqrt{1-\frac{x_i}{x}}\right],$$

$$C_i=\frac{Z\hbar^2D_i^2s^2}{2\Xi^2(k\theta_i)^2}.$$

The real part puts in the emission threshold.

### 3. The mobility ratio

Since $\tau_{ac}\propto x^{-1/2}$, the factor $x^{3/2}$ in the mobility integral becomes $x$. The total rate is $(1+S)/\tau_{ac}$, and $\int_0^\infty xe^{-x}dx=1$. Hence

$$\boxed{\frac{\mu}{\mu_{ac}}=\int_0^\infty\frac{x\,e^{-x}}{1+S(x)}\,dx}$$

The acoustic mobility follows from the same integral with $S=0$. With $c_l=\rho s^2$,

$$\mu_{ac}=\frac{2\sqrt{2\pi}}{3}\,\frac{e\hbar^4c_l}{m_c\,m_d^{3/2}\,\Xi^2\,(kT)^{3/2}}.$$

### 4. Numbers at 300 K

For $c_l$ the model takes the average over all directions $\mathbf n$ of

$$C_{11}\sum_i n_i^4+(2C_{12}+4C_{44})\sum_{i<j}n_i^2n_j^2.$$

The averages $\langle n_i^4\rangle=1/5$ and $\langle n_i^2n_j^2\rangle=1/15$ give

$$c_l=\frac{3C_{11}+2C_{12}+4C_{44}}5.$$

Thus $c_l=$ 140 GPa and $s=\sqrt{c_l/\rho}=$ 6.16 km/s. The masses are $m_d=$ 0.342 $m_e$ and $m_c=$ 0.273 $m_e$.

In $C_i$, the product $\hbar D_is$ has the unit (eV s)(eV/m)(m/s) = eV², as does $\Xi k\theta_i$. The coupling constants are therefore pure numbers:

- $C_1=$ 0.451
- $C_2=$ 0.955

The reduced phonon energies are $x_1=$ 1.00 and $x_2=$ 1.83, with occupations $N_1=$ 0.582 and $N_2=$ 0.190.

In the acoustic formula, $e\hbar^4c_l$ has the unit C (J s)⁴ J/m³, and the denominator has the unit kg$^{5/2}$ J$^{7/2}$. With 1 J = 1 kg m²/s², the quotient is C s/kg = m²/(V s). The result is

$$\mu_{ac}=\text{3210}\ \mathrm{cm^2/(V\,s)}.$$

Numerical integration of the boxed formula, divided at the thresholds $x_1$ and $x_2$, gives $\mu/\mu_{ac}=$ 0.383. The mobility of the model is

$$\mu=\text{1230}\ \mathrm{cm^2/(V\,s)}.$$

Intervalley scattering thus removes more than half of the acoustic mobility at this temperature.

### 5. A check with a closed form

The mean of $S$ with weight $xe^{-x}$ can be found analytically. In the emission term, shift $x$ by $x_i$ and use $(N_i+1)e^{-x_i}=N_i$. Emission and absorption then contribute equally, and

$$\bar S=\sum_i2C_ix_iN_i\int_0^\infty\sqrt{x(x+x_i)}\,e^{-x}dx.$$

Put $u_i=x_i/2$ and $x+u_i=u_i\cosh t$. The integral becomes $u_ie^{u_i}K_1(u_i)$, where $K_1$ is the modified Bessel function, so that

$$\bar S=\sum_i C_i\,\frac{2u_i^2K_1(u_i)}{\sinh u_i}.$$

Because $1/(1+S)$ is convex in $S$ and the weight is normalised, Jensen's inequality gives $\mu/\mu_{ac}\ge1/(1+\bar S)$. At 300 K, $\bar S=$ 1.78 and the bound is 0.360. The integrated ratio lies above it.

### 6. Temperature dependence

With $\delta=$ 0.01, I evaluate the local exponent by the central difference

$$p\simeq\frac{\ln\mu[T(1+\delta)]-\ln\mu[T(1-\delta)]}{\ln(1+\delta)-\ln(1-\delta)}.$$

The first and last rows are formal evaluations of the model, chosen to display its two ends.

| $T$ (K) | $\mu/\mu_{ac}$ | $\mu$ (cm²/(V s)) | $p$ |
|---|---|---|---|
| 25 | 1.00 | 1.33 × 10⁵ | -1.502 |
| 50 | 0.976 | 4.60 × 10⁴ | -1.618 |
| 150 | 0.599 | 5430 | -2.210 |
| 300 | 0.383 | 1230 | -2.010 |
| 600 | 0.300 | 340 | -1.715 |
| 3000 | 0.265 | 26.8 | -1.516 |

Every tabulated exponent is steeper than $-3/2$. The steepest of them is at 150 K, below both $\theta_1$ and $\theta_2$. In the first and last rows, $p$ differs from $-3/2$ by less than 0.02.

The two ends follow from the formula:

**Low temperature.** Since $1-1/(1+S)\le S$, the ratio satisfies $0\le1-\mu/\mu_{ac}\le\bar S$. For $u_i\to\infty$ the closed form gives $\bar S\to0$. Therefore $\mu/\mu_{ac}\to1$: there are too few phonons to absorb and too few electrons able to emit.

**High temperature.** Here $x_iN_i\to1$ and $x_i(N_i+1)\to1$, while both square roots tend to 1 at fixed $x>0$. The integrand is bounded by $xe^{-x}$, so the limit may be taken under the integral:

$$\frac{\mu}{\mu_{ac}}\to\frac1{1+2(C_1+C_2)}=\text{0.262}.$$

At both ends $\mu T^{3/2}$ approaches a constant, but the high-temperature constant is smaller. Between them the mobility must fall faster than $T^{-3/2}$ over some interval, as the intervalley channels open.

For the assumed parameters, the answer at 300 K is $\mu=$ 1230 cm²/(V s), with local exponent $p=$ -2.01.